# Why normal energy alone does not fix tunnelling through a contact

**Q.** I treat a planar tunnel barrier as a one-dimensional problem. The barrier potential varies only along $z$, so it pushes electrons only along $z$. I split the energy into a parallel and a normal part, discard the parallel part, and use a transmission $T(E_z)$. What could be wrong with that?

**A.** Your statement about the force is right, but it protects the parallel momentum, not the parallel energy. The two are equivalent only while the mass stays the same. Do you use one effective mass throughout?

**Q.** No. The contact has mass $m_c$ and the barrier has a lighter mass $m_b$. I put $m_b$ into the decay constant.

**A.** Then let us write the equation for that model. Assume one isotropic parabolic band on each side, and an interface that is uniform in its own plane. With $m$ and $V$ depending on $z$ alone, the envelope equation is

$$-\frac{\hbar^2}{2}\nabla\cdot\left(\frac{1}{m(z)}\nabla\Psi\right)+V(z)\Psi=E\Psi .$$

Because nothing depends on the parallel position $\mathbf r$, we may take $\Psi=e^{i\mathbf k\cdot\mathbf r}\chi(z)$ with one $\mathbf k$ for all layers. Two parallel derivatives give $-k^2$, so

$$-\frac{\hbar^2}{2}\frac{d}{dz}\left(\frac1m\frac{d\chi}{dz}\right)+\left[V(z)+\frac{\hbar^2k^2}{2m(z)}\right]\chi=E\chi .$$

The parallel kinetic energy sits beside $V$, and it changes from layer to layer. If $m$ were constant, it would be a constant, and you could subtract it from $E$.

**Q.** So in the barrier I have to pay $\hbar^2k^2/2m_b$, although in the contact I set aside only $\hbar^2k^2/2m_c$. How does that change my one-dimensional barrier?

**A.** Put the contact band edge at zero and let the barrier have height $V$. Define the contact-side quantities

$$E_\parallel=\frac{\hbar^2k^2}{2m_c},\qquad E_z=E-E_\parallel .$$

In the barrier $\chi$ varies as $e^{\pm\kappa z}$, and the equation gives

$$\kappa^2=\frac{2m_b}{\hbar^2}(V-E)+k^2 .$$

Now insert $E=E_z+E_\parallel$ and write $k^2=(2m_b/\hbar^2)(m_c/m_b)E_\parallel$, which is the definition of $E_\parallel$ rearranged:

$$\kappa^2=\frac{2m_b}{\hbar^2}\left[V-E_z-E_\parallel+\frac{m_c}{m_b}E_\parallel\right]=\frac{2m_b}{\hbar^2}(V_{\rm eff}-E_z),$$

$$V_{\rm eff}=V+E_\parallel\left(\frac{m_c}{m_b}-1\right).$$

For $m_b<m_c$ the bracket is positive. At fixed $E_z$, an electron with more parallel momentum meets a higher barrier.

**Q.** That seems to clash with something I trust: a light mass makes tunnelling easier.

**A.** Look at $\kappa^2$ at fixed $E<V$ and fixed $k$. Lowering $m_b$ reduces the first term and leaves $k^2$ alone, so the decay does become slower. The transmission need not rise with it: $\kappa$ cannot fall below $k$, and the interface factor derived below shrinks once $\kappa/m_b$ is large. For $m_c=1$, $V=1$ eV, $E=0.614$ eV, $k^2=3$ nm$^{-2}$ and a thickness of 2 nm, $T$ is $1.2\times10^{-4}$, $1.9\times10^{-4}$ and $4.0\times10^{-5}$ at $m_b=0.3$, $0.15$ and $0.03$ free-electron masses. The rise in $V_{\rm eff}$ answers another question: how electrons with different $k$ but equal $E_z$ compare in one given barrier.

The total energy must be watched too. At fixed $E$, $\kappa^2$ grows by $k^2$ for any mass ratio. Your rule also predicts a growth there, because $E_z$ falls by $E_\parallel$, but its size is $(2m_b/\hbar^2)E_\parallel=(m_b/m_c)k^2$. For a light barrier mass that is too little.

**Q.** And if the barrier mass is the heavier one?

**A.** Then $V_{\rm eff}<V$ at fixed $E_z$. The barrier even opens when $E_\parallel(1-m_c/m_b)>V-E_z$, since $E$ then exceeds $V+\hbar^2k^2/2m_b$. For equal masses $V_{\rm eff}=V$, and your rule holds in this model.

**Q.** The decay constant is not the whole transmission. Could the matching at the interfaces restore my rule?

**A.** Let us do the matching for a rectangular barrier of thickness $d$, with the same contact material on both sides. The envelope equation above makes $\chi$ and $\chi'/m$ continuous at each interface, and this pair of conditions conserves current. Let $k_z=\sqrt{2m_cE_z}/\hbar$, $a=k_z/m_c$ and $b=\kappa/m_b$. The outgoing wave is $t\,e^{ik_z(z-d)}$, so at $z=d$ we have $\chi=t$ and $\chi'/m=iat$. The barrier solution with these values is

$$\chi=t\left[\cosh\kappa(z-d)+\frac{ia}{b}\sinh\kappa(z-d)\right].$$

At $z=0$ this gives, with $C=\cosh\kappa d$ and $S_h=\sinh\kappa d$,

$$\chi(0)=t\left(C-\frac{ia}{b}S_h\right),\qquad \frac{\chi'(0)}{m_b}=t\,(-bS_h+iaC).$$

On the incident side $\chi=e^{ik_zz}+\rho e^{-ik_zz}$. Adding $\chi$ and $(\chi'/m)/(ia)$ removes the reflected wave, so

$$1=\frac12\left[\chi(0)+\frac{\chi'(0)}{iam_b}\right]=t\left[C+\frac i2\left(\frac ba-\frac ab\right)S_h\right].$$

Take the squared modulus, use $C^2=1+S_h^2$ and $(r-1/r)^2+4=(r+1/r)^2$ with $r=b/a$:

$$T=\frac{1}{1+\frac14\left(r+\frac1r\right)^2\sinh^2\kappa d}.$$

At fixed $E_z$, $a$ is fixed, but for unequal masses $\kappa$ still depends on $k$. In a thick barrier $T\propto e^{-2\kappa d}$, and the interface factor cannot cancel an exponential that grows with $d$.

**Q.** You assumed from the start that $k$ survives. I would like to see the barrier shift without that assumption.

**A.** It can be measured in a two-dimensional lattice calculation solved in real space, where an incoming wave may leave in any lateral wave. With $V=1.00$ eV and $E_z=0.50$ eV, transmissions at $d=2$ and $3$ nm give $\kappa=\ln[T(2)/T(3)]/(2\times1\ \text{nm})$, and hence $V_{\rm eff}=E_z+\hbar^2\kappa^2/2m_b$. The lateral direction is a ring of six sites a distance $\ell=1$ nm apart, so for a lateral wave $e^{iqy}$ the parallel kinetic energy contains $k^2=(2-2\cos q\ell)/\ell^2$ in place of $q^2$. Masses are in units of the free-electron mass $m_0$, and $k^2=3$ nm$^{-2}$:

- $m_c=1.0$, $m_b=0.3$: formula 1.267 eV, measured 1.266 eV.
- $m_c=0.3$, $m_b=0.3$: both 1.000 eV.
- $m_c=0.3$, $m_b=1.0$: both 0.733 eV.

In the first case, for example, $E_\parallel=0.114$ eV and $1.00+0.114\,(1/0.3-1)=1.267$ eV.

The assumption does fail when the interface is not uniform. I added a lateral cosine ripple of amplitude 0.15 eV and period 6 nm to the barrier, with $d=2$ nm, $m_c=1.0$, $m_b=0.3$ and incident $k^2=1$ nm$^{-2}$. On this coarse lateral lattice, a share of about 0.19 of the transmitted current then left in another lateral wave. In such a barrier neither your rule nor mine is complete.

**Q.** In a metal–semiconductor contact I would expect parallel energies of a few meV to be harmless beside a barrier of 0.8 eV.

**A.** Let us test that on a metal on heavily doped n-type GaAs. I take rough typical values: $m_b=0.067$, barrier $\phi_B=0.8$ eV, donor density $N=5\times10^{18}$ cm$^{-3}$ and relative permittivity 12.9. The metal is a free-electron band with $m_c=1$, filled to a depth of 5 eV. First take the low-temperature limit at vanishing bias, where electrons at the Fermi level carry the current.

The semiconductor limits $k$, because the electron must find a propagating state there. With $k_F=(3\pi^2N)^{1/3}=0.529$ nm$^{-1}$ and $\hbar^2/2m_0=0.0381$ eV nm², the Fermi level lies above the bulk band edge by

$$\xi=\frac{\hbar^2k_F^2}{2m_b}=\frac{0.0381\times0.529^2}{0.067}=0.159\ \text{eV}.$$

At $k=k_F$ the metal-side parallel energy is just 10.7 meV. The barrier rise is $10.66\,(1/0.067-1)\approx148$ meV. At $k^2=k_F^2/2$ it is 74 meV.

**Q.** Then the mass ratio acts as a lever. But this barrier is curved. How does the rise show up in the transmission?

**A.** Count energies from the Fermi level. For uniform donors and a fully depleted layer, the band edge is a parabola,

$$U=-\xi+\psi_0x^2,\qquad x=1-\frac zW,\qquad \psi_0=\phi_B+\xi=0.959\ \text{eV},$$

with $W^2=2\epsilon\psi_0/(e^2N)$, so $W=16.5$ nm. The barrier and the bulk semiconductor have the same mass, hence

$$\kappa^2=\frac{2m_b}{\hbar^2}(\psi_0x^2-s),\qquad s=E+\xi-\frac{\hbar^2k^2}{2m_b}.$$

The WKB exponent is $S=2\int\kappa\,dz$ from the metal to the turning point $x_0=\sqrt{s/\psi_0}$. Define $E_{00}=(e\hbar/2)\sqrt{N/(m_b\epsilon)}=0.0447$ eV. From the expression for $W$, $W\sqrt{2m_b}/\hbar=\sqrt{\psi_0}/E_{00}$, and so

$$S=\frac{2\psi_0}{E_{00}}\int_{x_0}^1\sqrt{x^2-x_0^2}\,dx .$$

Substituting $x=x_0\cosh u$ turns the integral into $x_0^2\int\sinh^2u\,du=\frac{x_0^2}{2}[\sinh u\cosh u-u]$. At the upper end $\cosh u=1/x_0$, and at the lower end the bracket vanishes. Therefore

$$S=\frac{1}{E_{00}}\left[\sqrt{\psi_0(\psi_0-s)}-s\,\text{arccosh}\sqrt{\frac{\psi_0}{s}}\right].$$

At the Fermi level $s=\xi$ for $k=0$, which gives $S=14.10$. For $k^2=k_F^2/2$, $s=\xi/2$ and $S=17.15$. At $k_F$, $s=0$ and $S=\psi_0/E_{00}=21.5$.

**Q.** Is WKB good enough here, with a sharp metal interface?

**A.** The sharp interface needs its own factor. Just inside the semiconductor the wave decays, $\chi'\approx-\kappa_0\chi$ with $\kappa_0=\kappa(0)$. With $a=k_z/m_c$ and $b=\kappa_0/m_b$, unit incident amplitude requires

$$1=\frac12\chi(0)\left(1+\frac{ib}{a}\right),\qquad |\chi(0)|^2=\frac{4a^2}{a^2+b^2}.$$

The WKB connection at the turning point links an outgoing wave of modulus $|F|/\sqrt{k_s}$, where $k_s$ is the local normal wavevector, to $|\chi(0)|^2=|F|^2e^{S}/\kappa_0$. The outgoing flux is $\hbar|F|^2/m_b$ and the incident flux is $\hbar a$, so

$$T\approx\frac{|F|^2}{m_ba}=\frac ba|\chi(0)|^2e^{-S}=\frac{4ab}{a^2+b^2}e^{-S}.$$

For $k=0$, $a^2:b^2=5/1:0.8/0.067$, and the factor is 1.82. The estimate is $T=1.37\times10^{-6}$, against $1.41\times10^{-6}$ from direct integration of the wave equation. The estimate is about 3% below the latter.

Now compare the fall with $k$. The wave equation gives $T(k_F^2/2)/T(0)=0.049$. Your rule lowers the metal-side normal energy by 5.3 meV and predicts 0.83.

**Q.** I called $E_z$ "the" normal energy, but $S$ depends on $k$ through $s$ alone. Isn't $s$ also a normal energy?

**A.** Yes: it is the normal kinetic energy in the semiconductor bulk. In this contact, with a parabolic band, the WKB exponent depends on normal energy alone if it is measured on the semiconductor side. This fails for the two-band dispersion used below: there a Fermi-level state with $k^2=k_F^2/2$ has $S=15.2$, while a $k=0$ state with the same bulk normal wavevector has $S=13.9$. The metal-side normal energy will not do. Even the semiconductor-side statement concerns the exponent, since the interface factor also contains the metal's $k_z$.

**Q.** How wrong is the current, then? Large $k$ contributes little anyway.

**A.** Large $k$ does contribute little to the true current, but your rule gives it far too much weight. At low temperature the conductance per area, with two spins, is

$$G=\frac{2e^2}{h}\int\frac{d^2k}{(2\pi)^2}T=\frac{2e^2}{h}\,\frac1{4\pi}\int T\,d(k^2).$$

In the true integral let $\eta=\hbar^2k^2/2m_b$. In yours let $\eta=E_\parallel=\hbar^2k^2/2m_c$. In both cases the exponent becomes $S(s=\xi-\eta)$, with $0<\eta<\xi$, if your rule also decides which states are open. The integrands then agree at the level of $e^{-S}$, and only the Jacobians differ:

$$d(k^2)=\frac{2m_b}{\hbar^2}d\eta\ \ \text{(true)},\qquad d(k^2)=\frac{2m_c}{\hbar^2}d\eta\ \ \text{(rule)}.$$

The rule overstates $G$ by $m_c/m_b=14.93$. With wave-equation transmissions in both integrals the factor is 14.91. The contact resistivity $1/G$ is $2.4\times10^{-2}$ Ω cm², while the rule gives $1.6\times10^{-3}$ Ω cm².

**Q.** Part of that comes from letting my rule count states the semiconductor does not have. Suppose I keep $k<k_F$ and use the rule for $T$ alone.

**A.** The factor is then 4.93. Its rough size can be understood from the slope of $S$. Differentiating the closed form, the square-root terms cancel and

$$\frac{dS}{ds}=-\frac{1}{E_{00}}\text{arccosh}\sqrt{\frac{\psi_0}{s}} .$$

At $s=\xi$ the arccosh is 1.55, so the true transmission falls by a factor $e$ when $\eta$ grows by about $0.0447/1.55=0.029$ eV. The available range is 0.159 eV. The true current is therefore confined to small $k$, while your rule lets nearly the whole range contribute.

**Q.** Would you quote that resistivity for a real GaAs contact?

**A.** No. The doping is high for n-type GaAs, and practical ohmic contacts are often alloyed, with resistivities of very roughly $10^{-6}$ Ω cm²; their interfaces are not this uniform Schottky barrier. Even for the uniform barrier, the model leaves out large effects. Each factor in this list is a separate WKB estimate for the same parameters, and they should not simply be multiplied.

- At 300 K, with $\xi$ held fixed, the conductance is 4.25 times larger (4.4 times with wave-equation transmissions).
- A two-band dispersion with a gap of 1.42 eV raises it 8.7 times, the largest single change in mean conductance found here.
- The image force lowers the barrier top by 0.11 eV and raises the conductance 1.5 times.
- Electrons reaching into the depletion layer, in a Thomas–Fermi estimate, multiply $T(k=0)$ by 0.36.
- Random donor numbers in a volume $W^3$ spread by 21%, which moves $T(k=0)$ by factors from 0.17 to 3.6. They also make the barrier uneven, so $k$ is not strictly conserved.

The free-electron metal is a stand-in as well; in the wave equation, doubling its band depth changes $G$ by 9%, but real metal wavefunctions are not tested by that. Interband tunnelling is closed at zero bias, since the band bending is 0.68 of the gap.

**Q.** The two-band dispersion changes the decay constant. Does it weaken your objection?

**A.** Here it strengthens it: the rule's overestimate grows from 14.9 to 20.7. With $\delta=U-E$ and gap $E_g$, that dispersion is

$$\kappa^2=k^2+\frac{2m_b}{\hbar^2}\,\delta\left(1-\frac{\delta}{E_g}\right).$$

Near $k=0$, differentiate $S=2\int\kappa\,dz$; the moving turning point adds nothing because $\kappa=0$ there. The true slope, and the slope under your rule, where $E$ is lowered by $\hbar^2k^2/2m_c$, are

$$\left.\frac{dS}{d(k^2)}\right|_{\rm true}=\int\frac{dz}{\kappa},\qquad \left.\frac{dS}{d(k^2)}\right|_{\rm rule}=\frac{m_b}{m_c}\int\left(1-\frac{2\delta}{E_g}\right)\frac{dz}{\kappa}.$$

In the barrier $\delta>0$, so the last bracket is below one. With parabolic bands the ratio of the rule's slope to the true slope is $m_b/m_c$; here it is smaller still. Relative to the true suppression of large $k$, your rule's suppression is therefore even weaker than before.

**Q.** So before I write $T(E_z)$, I must ask whether the masses match, on which side $E_z$ is defined, and whether the interface conserves $k$.

**A.** Yes, and whether one isotropic band is a fair description. For off-centre or anisotropic valleys, as in silicon, the term $\hbar^2k^2/2m_b$ must be replaced by the lowest energy that the actual valley reaches at the conserved $\mathbf k$ when $k_z$ is varied, counted from the valley bottom. The mass for motion along $z$ must also be that valley's own, taken as $1/(m^{-1})_{zz}$ from the inverse-mass tensor. For a tilted valley this differs from the $zz$ element of the mass tensor: for silicon along [111], with $m_l=0.916$ and $m_t=0.19$, it is 0.26 and not 0.43. The numerical output lists the main parameters of the GaAs contact.

## Computed values

```
Lattice test: V = 1.00 eV, Ez = 0.50 eV, d = 2 and 3 nm
 m_c 1.0 m_b 0.3 E_par 0.114: V_eff formula 1.267, measured 1.266 eV
 m_c 0.3 m_b 0.3 E_par 0.381: V_eff formula 1.000, measured 1.000 eV
 m_c 0.3 m_b 1.0 E_par 0.381: V_eff formula 0.733, measured 0.733 eV
 fixed total E, m_c 0.3 m_b 1.0, k^2 = 1.00 nm^-2: kappa^2 grows 0.999 nm^-2
 share leaving with another k, ripple 0.15 eV: 0.186
Metal on n-GaAs, low-temperature limit
 inputs: m_b 0.067, m_c 1.0, phi_B 0.8 eV, N 5.0e+18 cm^-3
 inputs: eps_r 12.9, metal depth 5.0 eV, gap 1.42 eV
 hbar^2/2m_0 = 0.03810 eV nm^2
 k_F = 0.5290 nm^-1, xi = 0.1591 eV, psi0 = 0.9591 eV
 W = 16.54 nm, peak field = 1.16 MV/cm, E00 = 0.0447 eV
 k^2 = k_F^2/2: E_par metal 5.33 meV, barrier rise 74.2 meV
 k^2 = k_F^2: E_par metal 10.66 meV, barrier rise 148.5 meV
 WKB exponent S: k=0 14.10, k_F^2/2 17.15, k_F^2 21.48
 interface factor = 1.824, WKB T(k=0) = 1.369e-06
 wave-equation T(k=0) = 1.415e-06
 T(k_F^2/2)/T(0): true 0.0486, normal-energy rule 0.8271
 m_c/m_b = 14.93
 conductance, rule/true: WKB 14.93, wave equation 14.91
 same, rule applied only to k < k_F: 4.93
 contact resistivity: true 2.426e-02, rule 1.627e-03 ohm cm^2
Neglected effects (conductance factors are WKB estimates)
 300 K (kT 0.0259 eV): conductance x 4.25
 300 K Fermi-level shift: -3.62 meV
 L valleys (0.29 eV up, DOS mass 0.56): density/N = 0.012
 two-band dispersion: xi 0.1444 eV, conductance x 8.67
 two-band dispersion: rule/true = 20.69
 image force: barrier top lower by 0.113 eV, conductance x 1.51
 electron tail: xi x 0.60 in barrier, T(k=0) x 0.36
 donor number in W^3: spread 0.21, T(k=0) x 0.17 to 3.61
 metal depth 10 eV: conductance x 1.09
 band bending/gap = 0.68 (interband tunnelling needs > 1)
```
